# Midgap evanescent decay in an alternating-site chain: verification in Python

```python
# Result under test: in a chain with onsite energies +D, -D, +D, ... and uniform
# hopping t, with D = 3 eV and t = 2 eV, the decaying solution at midgap (E = 0)
# is multiplied by -1/4 per two-site cell.
# Symbols: D onsite energy, t hopping, E energy from midgap (all eV),
# a cell length (nm), q amplitude decay constant (1/nm), L cell multiplier.
# Even sites are A sites (+D), odd sites are B sites (-D).
import numpy as np
import sympy as sp
from scipy import constants as const

D, t, a = 3.0, 2.0, 0.5
film_cells = 20
film_nm = film_cells * a


def alternating(n_sites):
    return D * (-1.0) ** np.arange(n_sites)


def driven_profile(onsite, E=0.0, hop=t):
    """Solve the site equations with amplitude 1 on site 0 and a hard wall
    just after the last site, by backward recursion of neighbour ratios."""
    n = len(onsite)
    ratio = np.ones(n)
    next_ratio = 0.0
    for j in range(n - 1, 0, -1):
        next_ratio = -hop / (onsite[j] - E + hop * next_ratio)
        ratio[j] = next_ratio
    return np.cumprod(ratio)


def measured_fall(E=0.0, hop=t, n_sites=2000):
    psi = driven_profile(alternating(n_sites), E, hop)
    return abs(psi[0] / psi[2])


def formula_fall(E=0.0, hop=t):
    return np.exp(2 * np.arcsinh(np.sqrt(D**2 - E**2) / (2 * hop)))


# Exact cell multipliers from the two-by-two secular determinant
L = sp.symbols("L", nonzero=True)
secular = sp.Matrix([[3, 2 * (1 + 1 / L)], [2 * (1 + L), -3]]).det()
roots = sorted(sp.solve(sp.together(secular), L))
assert roots == [sp.Integer(-4), sp.Rational(-1, 4)]

# Decay found from the site equations of a long chain
psi = driven_profile(alternating(400))
assert np.allclose(psi[2:30] / psi[:28], float(roots[1]), rtol=1e-10)
assert np.allclose(psi[:4], [1, 0.5, -0.25, -0.125], atol=1e-12)
psi_minus = driven_profile(alternating(400), hop=-t)
assert abs(psi_minus[2] / psi_minus[0] + 0.25) < 1e-12

# Decay law throughout the gap, and its maximum at midgap
energies = np.linspace(-2.5, 2.5, 11)
falls = np.array([measured_fall(E) for E in energies])
assert np.allclose(falls, formula_fall(energies), rtol=1e-9)
assert np.argmax(falls) == 5

# Bands of a ring, by diagonalization
n_cells = 40
ring = np.diag(alternating(2 * n_cells))
for j in range(2 * n_cells):
    k_site = (j + 1) % (2 * n_cells)
    ring[j, k_site] = ring[k_site, j] = t
levels = np.linalg.eigvalsh(ring)
ka = 2 * np.pi * np.arange(n_cells) / n_cells
band = np.sqrt(D**2 + 4 * t**2 * np.cos(ka / 2) ** 2)
assert np.allclose(levels, np.sort(np.concatenate([-band, band])), atol=1e-10)
upper = levels[levels > 0]


# Band-edge mass from finite differences of Bloch eigenvalues
def upper_level(phase):
    off = t * (1 + np.exp(-1j * phase))
    return np.linalg.eigvalsh(np.array([[D, off], [np.conj(off), -D]]))[1]


step = 0.01
curvature = (upper_level(np.pi + step) - 2 * upper_level(np.pi)
             + upper_level(np.pi - step)) / step**2
hbar2_over_me = const.hbar**2 / (const.m_e * const.e) * 1e18  # eV nm^2
mass_numeric = hbar2_over_me / (curvature * a**2)
mass = hbar2_over_me * D / (t**2 * a**2)
assert abs(mass_numeric / mass - 1) < 1e-3  # finite-step error


# One-band parabola: good near the edge, too steep at midgap
def parabola_qa(E):
    return a * np.sqrt(2 * mass_numeric * (D - E) / hbar2_over_me)


assert abs(parabola_qa(2.99) / np.log(measured_fall(2.99)) - 1) < 0.01
parabola_fall = np.exp(parabola_qa(0.0))
assert parabola_fall > 1.5 * measured_fall()
assert abs(parabola_qa(0.0) - np.sqrt(2) * D / t) < 1e-3

# A nearby hard wall mixes in the growing solution
slab = driven_profile(alternating(10))
first_fall = abs(slab[0] / slab[2])
last_fall = abs(slab[6] / slab[8])
sites = np.arange(10)
decaying = np.array([(-0.25) ** (j // 2) * (0.5 if j % 2 else 1) for j in sites])
growing = np.array([(-4.0) ** (j // 2) * (-2 if j % 2 else 1) for j in sites])
mix = (-0.25) ** 5 / (-4.0) ** 5
assert np.allclose(slab, (decaying - mix * growing) / (1 - mix), atol=1e-12)

# Midgap trap: one A site with onsite energy -t, by diagonalization
centre = 40
onsite = alternating(81)
onsite[centre] = -t
chain = np.diag(onsite) + t * (np.eye(81, k=1) + np.eye(81, k=-1))
trap_levels, states = np.linalg.eigh(chain)
index = np.argmin(abs(trap_levels))
trap = states[:, index] / states[centre, index]
assert abs(trap_levels[index]) < 1e-10
for cell in range(1, 7):
    for side in (-1, 1):
        assert abs(trap[centre + 2 * side * cell] * (-4.0) ** cell - 1) < 1e-7
trap_edge_density = trap[centre + film_cells] ** 2  # half film = 10 cells

# Film values and neglected effects
# The field gains are for the A site at the film's end. On the neighbouring
# B sites the order of the two field directions is reversed.
fall = measured_fall()
q = np.log(fall) / a
film_amplitude = abs(psi[2 * film_cells])
film_density = film_amplitude**2
assert abs(film_density * 16.0**film_cells - 1) < 1e-8

offset_E = 1.0
offset_fall = measured_fall(offset_E)
offset_gain = (fall / offset_fall) ** (2 * film_cells)

field = 1.0  # MV/cm; 1 MV/cm = 0.1 V/nm
drop = 0.1 * field * film_nm
position = np.minimum(np.arange(400) * a / 2, film_nm)
field_gain = []
for sign in (1, -1):
    tilted = alternating(400) - sign * 0.1 * field * position
    field_gain.append((driven_profile(tilted)[2 * film_cells] / film_amplitude) ** 2)
assert min(field_gain) > 1
edge_field = D / film_nm * 10  # MV/cm

heavy_hop = t / np.sqrt(1.2)
heavy_fall = measured_fall(hop=heavy_hop)
heavy_loss = (heavy_fall / fall) ** (2 * film_cells)

temperature = 358.0
kT = const.k * temperature / const.e
grid = np.linspace(-2.999, 2.999, 60001)
weight = 1 / (4 * kT * np.cosh(grid / (2 * kT)) ** 2)
relative = (formula_fall(grid) / fall) ** (-2 * film_cells)
spacing = grid[1] - grid[0]
assert abs(np.sum(weight) * spacing - 1) < 1e-6
thermal_gain = np.sum(weight * relative) * spacing
boltzmann = np.exp(-D / kT)
assert boltzmann < film_density

print(f"onsite energy D = {D:.1f} eV, hopping t = {t:.1f} eV")
print(f"cell length = {a:.2f} nm, film = {film_nm:.1f} nm = {film_cells} cells")
print(f"upper band from {upper.min():.3f} to {upper.max():.3f} eV")
print(f"band gap = {2 * upper.min():.3f} eV")
print(f"exact midgap cell multipliers = {roots[1]} and {roots[0]}")
print("site amplitudes =", " ".join(f"{x:.5f}" for x in psi[:6]))
print(f"midgap amplitude fall per cell = {fall:.6f}")
print(f"midgap density fall per cell = {fall**2:.6f}")
print(f"amplitude decay constant q = {q:.4f} 1/nm")
print(f"amplitude decay length 1/q = {1 / q:.4f} nm")
print(f"amplitude left after film = {film_amplitude:.3e}")
print(f"density left after film = {film_density:.3e}")
print(f"band-edge mass = {mass:.4f} electron masses")
print(f"one-band parabola: fall per cell = {parabola_fall:.3f}")
print(f"wall after 5 cells: A-site fall from cell 1 to 2 = {first_fall:.5f}")
print(f"wall after 5 cells: A-site fall from cell 4 to 5 = {last_fall:.5f}")
print(f"level {D - offset_E:.1f} eV below band: fall per cell = {offset_fall:.4f}")
print(f"same level: film density gain = {offset_gain:.2f} times")
print(f"field = {field:.1f} MV/cm, potential drop = {drop:.2f} V")
print(f"field, level nearing upper band: A-site density gain = {field_gain[0]:.2f} times")
print(f"field, level nearing lower band: A-site density gain = {field_gain[1]:.2f} times")
print(f"field at which film end meets a band edge = {edge_field:.2f} MV/cm")
print(f"mass 20 percent larger: hopping = {heavy_hop:.4f} eV")
print(f"mass 20 percent larger: fall per cell = {heavy_fall:.4f}")
print(f"mass 20 percent larger: film density loss = {heavy_loss:.1f} times")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"thermal spread: film density gain = {thermal_gain:.4f} times")
print(f"Boltzmann factor to band edge = {boltzmann:.2e}")
print(f"trap onsite energy = {onsite[centre]:.1f} eV, trap level at midgap")
print(f"trap density at film edge / at trap = {trap_edge_density:.3e}")
print(f"that over direct film density = {trap_edge_density / film_density:.2e}")
print("all good")
```

Running it gives:

```
onsite energy D = 3.0 eV, hopping t = 2.0 eV
cell length = 0.50 nm, film = 10.0 nm = 20 cells
upper band from 3.000 to 5.000 eV
band gap = 6.000 eV
exact midgap cell multipliers = -1/4 and -4
site amplitudes = 1.00000 0.50000 -0.25000 -0.12500 0.06250 0.03125
midgap amplitude fall per cell = 4.000000
midgap density fall per cell = 16.000000
amplitude decay constant q = 2.7726 1/nm
amplitude decay length 1/q = 0.3607 nm
amplitude left after film = 9.095e-13
density left after film = 8.272e-25
band-edge mass = 0.2286 electron masses
one-band parabola: fall per cell = 8.342
wall after 5 cells: A-site fall from cell 1 to 2 = 4.00006
wall after 5 cells: A-site fall from cell 4 to 5 = 4.25000
level 2.0 eV below band: fall per cell = 3.7321
same level: film density gain = 16.01 times
field = 1.0 MV/cm, potential drop = 1.00 V
field, level nearing upper band: A-site density gain = 3.57 times
field, level nearing lower band: A-site density gain = 1.80 times
field at which film end meets a band edge = 3.00 MV/cm
mass 20 percent larger: hopping = 1.8257 eV
mass 20 percent larger: fall per cell = 4.4766
mass 20 percent larger: film density loss = 90.3 times
temperature = 358 K, kT = 0.03085 eV
thermal spread: film density gain = 1.0085 times
Boltzmann factor to band edge = 5.85e-43
trap onsite energy = -2.0 eV, trap level at midgap
trap density at film edge / at trap = 9.095e-13
that over direct film density = 1.10e+12
all good
```
